# Choosing the plane-wave shell cutoff for chiral twisted-bilayer flat bands: verification in Python

```python
"""Twisted Dirac bilayer (Bistritzer-MacDonald model) and its chiral limit.

Result under test: with same-sublattice tunnelling switched off, the two
central bands are flat at zero energy when the Dirac velocity vanishes, first
at alpha = 0.586; a finite plane-wave set approaches this factorially fast.

Units: momentum k_theta, energy hbar*v*k_theta.
alpha : opposite-sublattice tunnelling / (hbar v k_theta)
kappa : same-sublattice / opposite-sublattice tunnelling (chiral: kappa = 0)
Q     : plane-wave momenta as complex numbers x + i y, K of layer 1 at zero
V     : tunnelling phases in the A -> B block D_k = k + Q + alpha V
F     : psi^T psi for the zero mode psi at K with central amplitude 1
"""
import numpy as np
from scipy.constants import hbar, e, pi
from scipy.linalg import svdvals
from scipy.optimize import brentq

omega = np.exp(2j * pi / 3)
q = -1j * omega ** np.arange(3)
b1, b2 = q[1] - q[0], q[2] - q[0]
MAX_SHELL = 14
STEPS = [(0, 0), (1, 0), (0, 1)]


def neighbours(site):
    layer, m, n = site
    sign = 1 if layer == 0 else -1
    return [(1 - layer, m + sign * s, n + sign * t) for s, t in STEPS]


# breadth-first search: sites come out ordered by graph distance from K
sites, shell_of = [(0, 0, 0)], {(0, 0, 0): 0}
for site in sites:
    if shell_of[site] == MAX_SHELL:
        continue
    for other in neighbours(site):
        if other not in shell_of:
            shell_of[other] = shell_of[site] + 1
            sites.append(other)
index = {site: i for i, site in enumerate(sites)}
shell = np.array([shell_of[s] for s in sites])
layer = np.array([s[0] for s in sites])
Q = np.array([s[0] * q[0] + s[1] * b1 + s[2] * b2 for s in sites])
V = np.zeros((len(sites), len(sites)), complex)
link = -np.ones(V.shape, int)
for site in sites:
    for j, other in enumerate(neighbours(site)):
        if other in index:
            V[index[site], index[other]] = omega ** j
            link[index[site], index[other]] = j
size = [int(np.sum(shell <= n)) for n in range(MAX_SHELL + 1)]
for n in range(MAX_SHELL + 1):
    assert size[n] == 1 + 3 * n * (n + 1) // 2
    assert np.abs(Q[shell == n]).min() >= (3 * n - 1) / 4 - 1e-12


def d_matrix(alpha, n, k=0):
    N = size[n]
    return np.diag(k + Q[:N]) + alpha * V[:N, :N]


def amplitudes(alpha, n, k=0):
    """Central amplitude one; solve every row except the central one."""
    D = d_matrix(alpha, n, k)
    return np.concatenate(([1], np.linalg.solve(D[1:, 1:], -D[1:, 0])))


def F(alpha, n):
    c = amplitudes(alpha, n)
    value = c @ c
    assert abs(value.imag) < 1e-10
    return value.real


def velocity(alpha, n):
    c = amplitudes(alpha, n)
    return F(alpha, n) / np.vdot(c, c).real


def hamiltonian(alpha, kappa, n, k):
    """Full plane-wave matrix, all A amplitudes first, then all B."""
    N = size[n]
    linked = link[:N, :N] >= 0
    AA = kappa * alpha * linked
    BA = np.diag(k + Q[:N]) + alpha * V[:N, :N]
    AB = np.diag(np.conj(k + Q[:N])) + alpha * np.where(
        linked, omega ** (-link[:N, :N]), 0)
    return np.block([[AA, AB], [BA, AA]])


# plane-wave matrix against the differential equation in real space
k_test, kappa_test, alpha_test, n_test = 0.3 + 0.2j, 0.8, 0.55, 12
H = hamiltonian(alpha_test, kappa_test, n_test, k_test)
assert np.allclose(H, H.conj().T)
energies, vectors = np.linalg.eigh(H)
N = size[n_test]
energy, vector = energies[N], vectors[:, N]


def wave(z):
    phase = np.exp(1j * np.real(np.conj(k_test + Q[:N]) * z))
    return np.array([[np.sum((vector[s * N:(s + 1) * N] * phase)[layer[:N] == l])
                      for s in (0, 1)] for l in (0, 1)])


def derivative(z, direction, h=0.01):
    d = direction * h
    return (8 * (wave(z + d) - wave(z - d))
            - wave(z + 2 * d) + wave(z - 2 * d)) / (12 * h)


sx, sy = np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]])
real_space_residual = 0
for z in (0.4 + 0.1j, -1.3 + 2.2j, 2.0 - 0.7j):
    tunnel = sum(alpha_test * (kappa_test * np.eye(2)
                 + np.cos(2 * pi * j / 3) * sx + np.sin(2 * pi * j / 3) * sy)
                 * np.exp(-1j * np.real(np.conj(q[j]) * z)) for j in range(3))
    w, dx, dy = wave(z), derivative(z, 1), derivative(z, 1j)
    top = -1j * (sx @ dx[0] + sy @ dy[0]) + tunnel @ w[1]
    low = -1j * (sx @ dx[1] + sy @ dy[1]) + tunnel.conj().T @ w[0]
    gap = np.abs(np.array([top, low]) - energy * w).max()
    real_space_residual = max(real_space_residual, gap)
assert real_space_residual < 1e-5

# chiral limit: energies are plus and minus the singular values of D
levels = np.linalg.eigvalsh(hamiltonian(0.5, 0, 5, k_test))
singular = svdvals(d_matrix(0.5, 5, k_test))
assert np.allclose(levels, np.sort(np.concatenate((singular, -singular))))

# protected zero mode: the row that was left out is satisfied as well
for n in (1, 2, 5, 9):
    for a in (0.3, 0.586, 1.0):
        assert abs(d_matrix(a, n)[0] @ amplitudes(a, n)) < 1e-10

# velocity formula against the slope of the band, and one-shell closed form
dk = 1e-4 * np.exp(0.7j)
slope = svdvals(d_matrix(0.3, 8, dk))[-1] / abs(dk)
assert abs(slope - abs(velocity(0.3, 8))) < 1e-6
slope_one = svdvals(d_matrix(0.3, 1, dk))[-1] / abs(dk)
assert abs(slope_one - (1 - 3 * 0.3**2) / (1 + 3 * 0.3**2)) < 1e-6

# roots of the velocity for each truncation
roots = {n: brentq(F, 0.5, 0.7, args=(n,), xtol=1e-15, rtol=1e-14)
         for n in range(1, MAX_SHELL + 1)}
alpha_star = roots[MAX_SHELL]
assert abs(roots[1] - 1 / np.sqrt(3)) < 1e-12
assert abs(roots[2] - (np.sqrt(5) - 1) / 2) < 1e-12
assert abs(roots[12] - alpha_star) < 1e-11
assert F(alpha_star - 0.01, 12) > 0 > F(alpha_star + 0.01, 12)

# independent road: inverse eigenvalues of (k+Q)^(-1) V at several k
spectral = []
for k in (0.3 + 0.2j, -0.4 + 0.1j, -1j):
    N = size[12]
    mu = np.linalg.eigvals(V[:N, :N] / (k + Q[:N])[:, None])
    mu = mu[np.argsort(-np.abs(mu))]
    assert abs(mu[0].imag) < 1e-8 and abs(mu[0] + mu[1]) < 1e-8
    assert 1 / abs(mu[2]) > 0.7          # no other magic value comes earlier
    spectral.append((k, 1 / abs(mu[0])))
    assert abs(spectral[-1][1] - alpha_star) < 1e-8


def zero_count(alpha, n=10, points=150):
    """Winding of det D_k around a cell that contains K and K'."""
    t = np.arange(points) / points
    uv = np.concatenate((t - 0.5 - 0.5j, 0.5 + 1j * (t - 0.5),
                         0.5 - t + 0.5j, -0.5 + 1j * (0.5 - t)))
    path = 0.5j + uv.real * b1 + uv.imag * b2
    phase = np.array([np.linalg.slogdet(d_matrix(alpha, n, k))[0] for k in path])
    return np.sum(np.angle(np.roll(phase, -1) / phase)) / (2 * pi)


counts = {a: zero_count(a) for a in (0.4, 1.0)}
for a, count in counts.items():
    assert abs(count - 2) < 1e-6
    assert svdvals(d_matrix(a, 12, -q[0]))[-1] < 1e-6    # zero mode at K'

# exact change of F when one more shell is added: the new shell enters through
# the amplitude driven by the old solution times that of the enlarged solution
n_add, a_add, radius = 4, 0.5, 0.05
inner, outer = slice(0, size[n_add]), slice(size[n_add], size[n_add + 1])


def shell_sum(k):
    old = amplitudes(a_add, n_add, k)
    driven = -a_add * V[outer, inner] @ old / (k + Q[outer])
    enlarged = amplitudes(a_add, n_add + 1, k)[outer]
    return np.sum((k + Q[outer]) * driven * enlarged)


circle = np.exp(2j * pi * np.arange(16) / 16)
shell_slope = np.mean([shell_sum(radius * u) / (radius * u) for u in circle])
F_change = F(a_add, n_add + 1) - F(a_add, n_add)
assert abs(F_change) > 1e-8
assert abs(F_change + shell_slope) < 1e-10

# factorial decay of the zero mode over the shells
c_star = amplitudes(alpha_star, MAX_SHELL)
weight = [np.linalg.norm(c_star[shell == n]) for n in range(MAX_SHELL + 1)]
for n in range(1, 13):
    nearest = np.abs(Q[shell == n]).min()
    if nearest >= 6 * alpha_star:
        assert weight[n] <= 6 * alpha_star / nearest * weight[n - 1]

# moire cell, each momentum folded to the copy closest to K
lattice = [m * b1 + n * b2 for m in range(-2, 3) for n in range(-2, 3)]
k_grid = [min((u / 6 * b1 + v / 6 * b2 - G for G in lattice), key=abs)
          for u in range(6) for v in range(6)]
shown = [1, 2, 3, 4, 5, 6, 8, 10, 12]
flatness, second = {}, None
for n in shown:
    values = np.array([svdvals(d_matrix(alpha_star, n, k))[-2:] for k in k_grid])
    flatness[n], second = values[:, 1].max(), values[:, 0].min()
assert flatness[12] < 1e-9 and second > 0.05
off_magic = max(svdvals(d_matrix(0.5, 12, k))[-1] for k in k_grid)
assert off_magic > 1e-3


def central_width(kappa, n):
    N = size[n]
    bands = np.array([np.linalg.eigvalsh(hamiltonian(alpha_star, kappa, n, k))
                      [N - 1:N + 1] for k in k_grid])
    return bands.max() - bands.min()


width = central_width(0.8, 10)
assert abs(width - central_width(0.8, 12)) < 1e-4 and width > 1e-3

# conversion with round model parameters
lattice_nm, speed, tunnel_meV = 0.25, 1.0e6, 100.0
unit_meV = tunnel_meV / alpha_star
hv_meV_nm = hbar * speed / e * 1e3 * 1e9
k_theta = unit_meV / hv_meV_nm
theta = 2 * np.arcsin(k_theta / (2 * 4 * pi / (3 * lattice_nm)))

print("Energies in hbar*v*k_theta, momenta in k_theta unless stated")
print(f"real-space residual of a full eigenvector: {real_space_residual:.1e}")
print("shells sites  root alpha_n   |alpha_n-alpha*|  shell norm a_n  max|E|")
for n in shown:
    print(f"{n:4d} {size[n]:6d}  {roots[n]:.10f}   {abs(roots[n]-alpha_star):.1e}"
          f"           {weight[n]:.2e}        {flatness[n]:.1e}")
print(f"magic coupling alpha* ({MAX_SHELL} shells, {size[-1]} sites):"
      f" {alpha_star:.10f}")
for k, a in spectral:
    print(f"alpha* from T_k at k = {k.real:.1f}{k.imag:+.1f}i: {a:.10f}")
for a in (0.0, 0.3, 0.5, 0.7):
    print(f"v/v0 at alpha = {a:.1f}: {velocity(a, 12):.6f}"
          f"  (one shell: {velocity(a, 1):.6f})")
for a, count in counts.items():
    print(f"zeros of det D_k per cell at alpha = {a:.1f}: {count:.6f}")
print(f"F change, shell {n_add} to {n_add+1}, alpha = {a_add}: {F_change:.6e}")
print(f"same from the shell-addition identity: {-shell_slope.real:.6e}")
print(f"smallest |E| of next band on k grid at alpha*: {second:.5f}")
print(f"largest |E| of central bands at alpha = 0.5: {off_magic:.5f}")
print(f"total central width at alpha*, kappa = 0.8: {width:.5f}")
print(f"number of k points in the cell: {len(k_grid)}")
print(f"input lattice constant: {lattice_nm} nm; speed: {speed:.1e} m/s")
print(f"input opposite-sublattice tunnelling: {tunnel_meV:.1f} meV")
print(f"hbar*v: {hv_meV_nm:.2f} meV nm")
print(f"energy unit at alpha*: {unit_meV:.2f} meV")
print(f"k_theta at alpha*: {k_theta:.5f} 1/nm")
print(f"magic twist angle: {np.degrees(theta):.4f} degrees")
print(f"next-band energy: {second*unit_meV:.2f} meV")
print(f"central width at kappa = 0.8: {width*unit_meV:.3f} meV")
print("ALL CHECKS PASSED")
```

Output:

```
Energies in hbar*v*k_theta, momenta in k_theta unless stated
real-space residual of a full eigenvector: 1.6e-07
shells sites  root alpha_n   |alpha_n-alpha*|  shell norm a_n  max|E|
   1      4  0.5773502692   8.3e-03           1.04e+00        2.6e-01
   2     10  0.6180339887   3.2e-02           4.75e-01        1.2e-01
   3     19  0.5846360736   1.0e-03           1.05e-01        3.0e-02
   4     31  0.5856869528   2.3e-05           2.71e-02        6.1e-04
   5     46  0.5856620932   1.5e-06           5.11e-03        8.4e-05
   6     64  0.5856635946   3.6e-08           7.76e-04        1.8e-06
   8    109  0.5856635584   1.0e-11           1.27e-05        6.9e-10
  10    166  0.5856635584   1.0e-15           1.28e-07        8.8e-14
  12    235  0.5856635584   0.0e+00           8.53e-10        8.9e-16
magic coupling alpha* (14 shells, 316 sites): 0.5856635584
alpha* from T_k at k = 0.3+0.2i: 0.5856635584
alpha* from T_k at k = -0.4+0.1i: 0.5856635584
alpha* from T_k at k = -0.0-1.0i: 0.5856635584
v/v0 at alpha = 0.0: 1.000000  (one shell: 1.000000)
v/v0 at alpha = 0.3: 0.572287  (one shell: 0.574803)
v/v0 at alpha = 0.5: 0.146951  (one shell: 0.142857)
v/v0 at alpha = 0.7: -0.157272  (one shell: -0.190283)
zeros of det D_k per cell at alpha = 0.4: 2.000000
zeros of det D_k per cell at alpha = 1.0: 2.000000
F change, shell 4 to 5, alpha = 0.5: -1.562123e-05
same from the shell-addition identity: -1.562123e-05
smallest |E| of next band on k grid at alpha*: 0.54714
largest |E| of central bands at alpha = 0.5: 0.11776
total central width at alpha*, kappa = 0.8: 0.02300
number of k points in the cell: 36
input lattice constant: 0.25 nm; speed: 1.0e+06 m/s
input opposite-sublattice tunnelling: 100.0 meV
hbar*v: 658.21 meV nm
energy unit at alpha*: 170.75 meV
k_theta at alpha*: 0.25941 1/nm
magic twist angle: 0.8871 degrees
next-band energy: 93.42 meV
central width at kappa = 0.8: 3.928 meV
ALL CHECKS PASSED
```
